\section*{Remanent polarization and the charge in a ferroelectric transistor channel}

\section{The claim}

\textbf{Q:} My ferroelectric has a remanent polarization of $0.1\ \mathrm{C/m^2}$, that is $10\ \mu\mathrm{C/cm^2}$. I put it in the gate of a transistor, over a thin layer of silicon dioxide, pole it towards the channel and return the gate to zero. The polarization stays, so the channel must hold $10\ \mu\mathrm{C/cm^2}$ of electrons to screen it. Is anything wrong with that?

\textbf{A:} Try the oxide first. Let $q$ be the magnitude of the induced electron charge per area, and let $E_i$ be the oxide field, positive when it points to the channel. The oxide has permittivity $\varepsilon_i=3.9\,\varepsilon_0$. If no charge sits inside it, the field lines that end on the channel electrons have crossed it, and Gauss's law gives $q=\varepsilon_iE_i$. Your charge would need
\begin{equation}
E_i=\frac{0.1\ \mathrm{C/m^2}}{3.9\times 8.854\times10^{-12}\ \mathrm{F/m}}
=2.9\ \mathrm{GV/m}=29\ \mathrm{MV/cm}.
\end{equation}
A rough breakdown field for a very thin oxide is $12\ \mathrm{MV/cm}$. You are asking for 2.4 times that.

\textbf{Q:} So Gauss's law forbids it?

\textbf{A:} No. Gauss's law sets the price, and the oxide cannot pay it. A second obstacle would remain even in an unbreakable oxide: with the gate at zero, the voltage that such a field requires must come from the ferroelectric itself, and a thin film cannot supply it.

\section{Where the field lines go}

\textbf{Q:} But the bound charge at the lower face of the ferroelectric is $P$. Something has to screen it.

\textbf{A:} Its field lines must end somewhere, but the channel is not the only place. Take layers uniform in the plane, and count fields and polarization positive towards the channel. Write the displacement in the ferroelectric as $P+\varepsilon_fE_f$, where $P$ is the switchable polarization and $\varepsilon_f$ the permittivity of the linear background. Allow a fixed charge $\sigma_t$ per area at the ferroelectric/oxide interface. The displacement jumps by $\sigma_t$ there:
\begin{equation}
q=\varepsilon_iE_i=P+\varepsilon_fE_f+\sigma_t .
\label{gauss}
\end{equation}
Rearranged, $P+\sigma_t=\varepsilon_iE_i-\varepsilon_fE_f$. The net interface charge sends field lines down through the oxide to the channel and, when $E_f<0$, up through the ferroelectric to its upper face. There the gate charge $P+\varepsilon_fE_f$ does not fully compensate the bound charge $-P$, and the lines end on what is left. Trapped electrons, $\sigma_t<0$, can take a part of the screening as well.

\textbf{Q:} In a capacitor I measure the full $P_r$.

\textbf{A:} There the two metal plates are shorted and touch the ferroelectric, so $E_f=0$ and the plate charge is $P_r$. That is what ``remanent'' refers to: zero field inside the material. Zero gate voltage on a transistor is a different condition. Let $V$ be the gate voltage after subtraction of the work-function difference, so that $V=0$ is flat band when $P=\sigma_t=0$. Let $\psi\ge0$ be the potential of the semiconductor surface relative to its bulk, and let $t_f$ and $t_i$ be the thicknesses. The drops add up to
\begin{equation}
V=E_ft_f+E_it_i+\psi=E_ft_f+\frac{q}{C_i}+\psi,\qquad C_i=\frac{\varepsilon_i}{t_i}.
\label{loop}
\end{equation}
At $V=0$ with $q>0$ the last two terms are positive, so $E_f<0$: the ferroelectric sits in a field that opposes its polarization. For $\sigma_t=0$, equation \eqref{gauss} then gives $q<P$. To have $q=P$ you need $E_f=0$, hence $V=q/C_i+\psi$. For $10\ \mu\mathrm{C/cm^2}$ and a 1 nm oxide the first term alone is $2.9\ \mathrm{V}$.

\section{How much can stay}

\textbf{Q:} Then I lose a little to the capacitive divider. How much?

\textbf{A:} Freeze $P$ and replace the semiconductor by a metal, so that $\psi=0$. With $V=0$ and $\sigma_t=0$, equation \eqref{loop} gives $E_f=-q/(C_it_f)$. Put this in \eqref{gauss} and define $C_f=\varepsilon_f/t_f$:
\begin{equation}
q=P-\frac{C_f}{C_i}\,q
\quad\Rightarrow\quad
q\,\frac{C_i+C_f}{C_i}=P
\quad\Rightarrow\quad
q=P\,\frac{C_i}{C_i+C_f}.
\end{equation}
Take $t_f=10\ \mathrm{nm}$, $\varepsilon_f=30\,\varepsilon_0$ and $t_i=1\ \mathrm{nm}$. Then $C_i=3.45$ and $C_f=2.66\ \mu\mathrm{F/cm^2}$, and
\begin{equation}
q=10\times\frac{3.45}{3.45+2.66}=5.65\ \mu\mathrm{C/cm^2}.
\end{equation}

\textbf{Q:} More than half. I could live with that.

\textbf{A:} The ferroelectric could not. The opposing field is $(P-q)/\varepsilon_f=1.64\ \mathrm{MV/cm}$, and I take a coercive field $E_c=1\ \mathrm{MV/cm}$. Such a field would reverse the polarization that we assumed frozen. $P$ has to be found together with the field.

\textbf{Q:} Doesn't the answer then depend on every detail of the hysteresis loop?

\textbf{A:} Its value does, but a bound does not. Assume a symmetric loop, with $E_c$ defined by $P=0$ on its descending branch at $E_f=-E_c$. Assume also that every state lies on or below that branch, which falls as the field becomes more negative. Let $V=0$, $q>0$ and $\sigma_t\le0$. We have seen that $E_f<0$, so
\begin{equation}
P=q-\varepsilon_fE_f-\sigma_t=q+\varepsilon_f|E_f|+|\sigma_t|>0 .
\end{equation}
A state with positive $P$ in a negative field must have $|E_f|<E_c$, because at $-E_c$ and beyond the highest available polarization is zero or negative. Equation \eqref{loop} reads $q/C_i+\psi=|E_f|t_f$, and therefore
\begin{equation}
q<C_i\,(E_ct_f-\psi).
\label{bound}
\end{equation}

\textbf{Q:} $P_r$ has dropped out.

\textbf{A:} From the bound, yes. The coercive voltage $E_ct_f$ is what the ferroelectric can supply to the rest of the stack before it switches back. Here it is $1\ \mathrm{V}$, so even with $\psi=0$ the charge stays below $3.45\ \mu\mathrm{C/cm^2}$.

\textbf{Q:} When does the bound fail?

\textbf{A:} Positive interface charge can attract channel electrons without any help from $P$, so $\sigma_t>0$ breaks the argument. A loop shifted along the field axis changes the coercive field that matters. A gate voltage moves the limit to $q<C_i(V+E_ct_f-\psi)$: if $E_f<0$ the same reasoning applies, and if $E_f\ge0$ then \eqref{loop} already gives $q/C_i+\psi\le V$. A work-function offset acts as such a $V$.

\section{A channel and a loop}

\textbf{Q:} I want a number, not a ceiling. What is $\psi$?

\textbf{A:} That needs a semiconductor. Take n-type $\mathrm{Ga_2O_3}$, whose single, nearly isotropic conduction band keeps the statistics simple: mass $0.28\,m_e$, relative permittivity 10, $N_D=10^{18}\ \mathrm{cm^{-3}}$ ionized donors, 300 K. With $e$ the elementary charge, the electron density is
\begin{equation}
n=N_cF_{1/2}\!\left(\eta_0+\frac{e\psi}{kT}\right),\quad
N_c=2\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2},\quad
N_cF_{1/2}(\eta_0)=N_D,
\end{equation}
where $F_j(\eta)=\Gamma(j+1)^{-1}\int_0^\infty x^j\,dx/(1+e^{x-\eta})$ and the last relation is neutrality in the bulk. Let $z$ be the depth and $\varepsilon_s$ the permittivity of the semiconductor. Poisson's equation is $\varepsilon_s\psi''=e(n-N_D)$. Multiply by $\psi'$, so that the left side is the derivative of $\varepsilon_s\psi'^2/2$, and integrate from the bulk, where $\psi=\psi'=0$, to the surface:
\begin{equation}
\frac{\varepsilon_s}{2}\,\psi'(0)^2=e\int_0^{\psi}(n-N_D)\,d\phi .
\end{equation}
Since $dF_{3/2}/d\eta=F_{1/2}$ and $d\phi=(kT/e)\,d\eta$, the integral is elementary. The surface field gives $q=\varepsilon_s|\psi'(0)|$, so
\begin{equation}
q^2=2\varepsilon_s\left\{N_ckT\left[F_{3/2}\!\left(\eta_0+\frac{e\psi}{kT}\right)-F_{3/2}(\eta_0)\right]-eN_D\psi\right\}.
\label{channel}
\end{equation}

\textbf{Q:} And the loop?

\textbf{A:} Let the film consist of many domains, each switching at its own $\pm$ threshold, all in the same average field. Let the fraction with threshold below $E$ be
\begin{equation}
F(E)=\frac{E^6}{E^6+E_c^6}.
\end{equation}
The exponent is a chosen sharpness. Start with all domains up and apply $E_f=-x$. A fraction $F(x)$ turns over, and each turned domain changes its contribution from $+1$ to $-1$:
\begin{equation}
P=P_r\,[1-2F(x)].
\label{major}
\end{equation}
This vanishes at $x=E_c$, as it should, since $F(E_c)=1/2$.

\textbf{Q:} So I solve \eqref{gauss}, \eqref{loop}, \eqref{channel} and \eqref{major} together.

\textbf{A:} Yes, with $V=\sigma_t=0$. The solution is $E_f=-0.863\ \mathrm{MV/cm}$, $P=4.16\ \mu\mathrm{C/cm^2}$ and $\psi=0.321\ \mathrm{V}$. Check both balances:
\begin{align}
q&=4.16-2.66\times0.863=1.87\ \mu\mathrm{C/cm^2},\\
|E_f|t_f&=\frac{1.87}{3.45}+0.321=0.863\ \mathrm{V}.
\end{align}
In the first line, $2.66\ \mu\mathrm{C/cm^2}$ is $\varepsilon_f$ times $1\ \mathrm{MV/cm}$. The channel holds 19\% of $P_r$, and the polarization itself has fallen to 42\% of $P_r$. With this $\psi$ the bound \eqref{bound} is $2.35\ \mu\mathrm{C/cm^2}$.

\textbf{Q:} Could a cleverer sequence of pulses leave more?

\textbf{A:} Not in this model with $\sigma_t\le0$. At $V=0$ a larger $q$ means a larger opposing field, by \eqref{loop}, because $\psi$ grows with $q$. Let $R(q)$ be the value of $P+\varepsilon_fE_f$ on the descending branch at that field; it decreases with $q$. Every state obeys $q\le R(q)$, so none can lie beyond the crossing $q=R(q)$, which is the solution we just found.

\section{More polarization or a thicker film}

\textbf{Q:} Then I buy a ferroelectric with four times the polarization.

\textbf{A:} Keep everything else fixed and the charge goes from 1.87 to $2.11\ \mu\mathrm{C/cm^2}$, a gain of 13\%. The reason is in \eqref{major}. Written as $1-2F(x)=(q+\varepsilon_fx)/P_r$, its right side tends to zero for large $P_r$, because $q$ and $x$ are bounded. So $F\to1/2$, $x\to E_c$, and the charge approaches the solution of $q=C_i[E_ct_f-\psi(q)]$. That limit is $2.20\ \mu\mathrm{C/cm^2}$ here. Once $P_r$ is well above it, extra polarization pushes the film closer to its coercive field and no further. The size of the gain depends on the starting point and on the loop: going from $P_r=2.5$ to $10\ \mu\mathrm{C/cm^2}$ gains 79\%, and with exponent 2 in place of 6 the 13\% becomes 31\%.

\textbf{Q:} And a thicker film?

\textbf{A:} Doubling $t_f$ at the original $P_r$ doubles the coercive voltage, and the charge rises to $3.69\ \mu\mathrm{C/cm^2}$, nearly twice the first value. The oxide field is then $3.69/3.45=1.07\ \mathrm{V/nm}$, or $10.7\ \mathrm{MV/cm}$, close to the rough breakdown value.

\textbf{Q:} So in a very thick film I would get my full $P_r$ after all?

\textbf{A:} On paper. At $V=0$, $|E_f|=(q/C_i+\psi)/t_f$ tends to zero as $t_f\to\infty$ because $q$ cannot exceed $P_r$, and \eqref{gauss} with $\sigma_t=0$ gives $q\to P_r$. The bound \eqref{bound} is then too weak to matter, and the oxide decides. At $12\ \mathrm{MV/cm}$ it transmits
\begin{equation}
q_{\max}=\varepsilon_iE_{\mathrm{bd}}=4.14\ \mu\mathrm{C/cm^2},
\end{equation}
well short of 10. Without the oxide, the thick-film limit could approach $P_r$ if the semiconductor itself withstood the field.

\section{The write pulse}

\textbf{Q:} You started from a fully poled film. Can I get there?

\textbf{A:} Not through this oxide without interface charge. The limit $q_{\max}$ applies during writing too. Start from an unpoled film, with half the domains of each threshold up and half down. A peak field $E_p$ turns up all domains with thresholds below $E_p$, while the others still cancel, so $P=P_rF(E_p)$. The largest permitted peak follows from
\begin{equation}
P_rF(E_p)+\varepsilon_fE_p=q_{\max},
\end{equation}
which gives $E_p=0.796\ \mathrm{MV/cm}$ at $V=2.58\ \mathrm{V}$. After return to $E_f=-x$ with $x<E_p$, domains with thresholds below $x$ have turned down again. Those between $x$ and $E_p$ remain up, so
\begin{equation}
P=P_r\,\{[F(E_p)-F(x)]-F(x)\}=P_r\,[F(E_p)-2F(x)].
\end{equation}
With $V=0$ the stack settles at $x=0.415\ \mathrm{MV/cm}$ and $P=1.93\ \mu\mathrm{C/cm^2}$, leaving
\begin{equation}
q=1.93-2.66\times0.415=0.82\ \mu\mathrm{C/cm^2},
\end{equation}
or 8\% of $P_r$. This value inherits the roughness of the breakdown field, being 0.61 for $10\ \mathrm{MV/cm}$ and 1.08 for $15\ \mathrm{MV/cm}$, and it depends on the start: a fully reversed film written to the same $12\ \mathrm{MV/cm}$ limit keeps $0.56\ \mu\mathrm{C/cm^2}$.

\textbf{Q:} Could the film in such a transistor be almost fully switched all the same?

\textbf{A:} That is possible if electrons reach the interface and stay there. Suppose $\sigma_t=-8\ \mu\mathrm{C/cm^2}$ in the held state, a prescribed value. On the descending branch we find $P=9.90\ \mu\mathrm{C/cm^2}$ and $E_f=-0.411\ \mathrm{MV/cm}$, so
\begin{equation}
q=9.90-2.66\times0.411-8.00=0.81\ \mu\mathrm{C/cm^2}.
\end{equation}
The film keeps 99\% of $P_r$ and the channel gets 8\%, close to the previous case only because of the value I chose for $\sigma_t$. A measured switched polarization therefore does not tell you the channel charge. To write such a film from the unpoled state with a peak of $2\ \mathrm{MV/cm}$, while the oxide stays at its limit, about $11\ \mu\mathrm{C/cm^2}$ of negative interface charge is needed during the pulse. Some of it would have to leave afterwards to come near the state I assumed.

\textbf{Q:} Can electrons get through the oxide that easily?

\textbf{A:} Through 1 nm, plausibly. Treat the oxide as a sloping barrier $\Phi(z)$ of height 3 eV at the channel, with tunnelling mass $m_{ox}=0.42\,m_e$. In the ideal state, by which I mean the solution with $1.87\ \mu\mathrm{C/cm^2}$ for an initially fully poled film and $\sigma_t=0$, the oxide field is $5.4\ \mathrm{MV/cm}$, so the barrier falls by 0.54 eV across the layer. The semiclassical transmission is
\begin{equation}
T\approx\exp\!\left[-\frac{2}{\hbar}\int_0^{t_i}\!\sqrt{2m_{ox}\Phi(z)}\,dz\right]=1.7\times10^{-5}.
\end{equation}
With $e\psi/h$ as a crude attempt rate, the time is of order a nanosecond, provided empty states wait at the interface. The exponent makes this an order of magnitude at best, but it shows why $\sigma_t=0$ is a fragile assumption.

\section{How far to trust the numbers}

\textbf{Q:} Does any of this resemble a device?

\textbf{A:} The film values are roughly those of hafnia-type ferroelectrics, for which a thickness near 10 nm, $E_c$ near $1\ \mathrm{MV/cm}$ and $P_r$ of 10 to $20\ \mu\mathrm{C/cm^2}$ are ordinary. The $\mathrm{Ga_2O_3}$ channel is less usual than silicon, and its donor density is on the high side. The assumption I trust least is the absence of trapped charge; in the example, the prescribed $-8\ \mu\mathrm{C/cm^2}$ moves the saturated result from 1.87 to $0.81\ \mu\mathrm{C/cm^2}$. Real films also have grains that see different fields, and domains that creep back over time. Neither is in the model. All the charges also assume zero work-function offset and the exponent 6. An offset equivalent to $V=-0.3\ \mathrm{V}$ or $+0.3\ \mathrm{V}$ moves 1.87 to 1.21 or $2.55\ \mu\mathrm{C/cm^2}$, and exponents 2 and 12 give 1.49 and $2.02\ \mu\mathrm{C/cm^2}$.

\textbf{Q:} And the semiconductor physics?

\textbf{A:} The largest correction I have sized within the channel is quantum confinement. Electrons are pushed away from the oxide, which costs extra surface potential. A self-consistent Schr\"odinger--Poisson channel with a hard wall at the oxide lowers the ideal charge from 1.87 to $1.54\ \mu\mathrm{C/cm^2}$, by 18\% of the classical value, and the other two states by about 17\%. A finite barrier lets the wave function leak into the oxide and makes this correction smaller. Three separate changes to the classical ideal state matter less: 400 K at fixed $E_c$ gives 1.82, a channel permittivity of 12.4 gives 1.93, and only $3\times10^{17}\ \mathrm{cm^{-3}}$ ionized donors give $1.80\ \mu\mathrm{C/cm^2}$. The full set of values is in the numerical output.

\textbf{Q:} With so little of $P_r$ in the channel, how does the memory work at all?

\textbf{A:} It does not need $P_r$ there. The state written from the unpoled film without interface charge, with $0.82\ \mu\mathrm{C/cm^2}$, has $5.1\times10^{12}$ induced electrons per $\mathrm{cm^2}$, whereas the donors in a 10 nm slab supply $10^{12}$. That is a large change in carrier number. I have treated this one polarity; the reversed state depletes the channel and needs its own calculation, since holes do not screen it in $\mathrm{Ga_2O_3}$.

\textbf{Q:} So for the stored on-state I should quote the charge that solves the whole stack, with the interface charge and the write history stated, and not $P_r$.

\textbf{A:} Yes. And check the oxide field during the write pulse as well as after it.

\section*{Numbers as computed}
\begin{verbatim}
Remanent polarization: 10.0 uC/cm2
Coercive field: 1.0 MV/cm
Ferroelectric thickness: 10.0 nm
Ferroelectric relative permittivity: 30.0
Oxide thickness: 1.0 nm
Oxide relative permittivity: 3.9
Rough oxide breakdown field: 12.0 MV/cm
Channel relative permittivity: 10.0
Channel mass / electron mass: 0.28
Donor density: 1.0e+18 cm^-3
Effective density of states: 3.72e+18 cm^-3
Oxide field for full charge: 28.96 MV/cm
Same field: 2.896 GV/m
Full-charge field / breakdown: 2.41
Oxide drop for full charge: 2.896 V
Oxide capacitance: 3.453 uF/cm2
Ferroelectric capacitance: 2.656 uF/cm2
Frozen P, metal channel: charge: 5.652 uC/cm2
Frozen P: opposing field: 1.637 MV/cm
Coercive voltage: 1.000 V
Bound with psi = 0: 3.453 uC/cm2
Bound with ideal-state psi: 2.346 uC/cm2
Ideal: channel charge: 1.872 uC/cm2
Ideal: charge / P_r: 18.7 %
Ideal: polarization: 4.163 uC/cm2
Ideal: ferroelectric field: -0.863 MV/cm
Ideal: surface potential: 0.321 V
First write: channel charge: 0.823 uC/cm2
First write: charge / P_r: 8.2 %
First write: polarization: 1.927 uC/cm2
First write: ferroelectric field: -0.415 MV/cm
First write: surface potential: 0.177 V
Trapped: channel charge: 0.813 uC/cm2
Trapped: charge / P_r: 8.1 %
Trapped: polarization: 9.904 uC/cm2
Trapped: ferroelectric field: -0.411 MV/cm
Trapped: surface potential: 0.175 V
Ideal: oxide field: 5.42 MV/cm
Ideal: electron density: 1.17e+13 cm^-2
Charge limit at breakdown: 4.144 uC/cm2
First write: peak ferroelectric field: 0.796 MV/cm
First write: gate voltage: 2.577 V
Interface charge in trapped state: -8.0 uC/cm2
Compensation to write at 2 MV/cm: -11.01 uC/cm2
Ideal charge, P_r doubled: 2.026 uC/cm2
Ideal charge, P_r times four: 2.111 uC/cm2
Ideal charge, t_fe doubled: 3.693 uC/cm2
Ideal charge with confinement: 1.536 uC/cm2
First write charge with confinement: 0.685 uC/cm2
Trapped charge with confinement: 0.677 uC/cm2
Ideal charge at 400 K: 1.822 uC/cm2
Ideal charge, channel permittivity 12.4: 1.927 uC/cm2
Ideal charge, 3e17 cm^-3 ionized donors: 1.803 uC/cm2
Oxide barrier (rough): 3.0 eV
Oxide tunnelling mass / electron mass: 0.42
Oxide transmission: 1.7e-05
Rough tunnelling time: 7e-10 s
\end{verbatim}
